# The nonvanishing far-field exchange potential of the AK13 functional

## A planar tail with one term

Take a density that falls in one direction, $n(z)=n_0e^{-\alpha z}$, and an exchange energy density with one gradient term,

$$e=A\,n^{4/3}\,B\,s\ln s,\qquad s=\frac{|\nabla n|}{c\,n^{4/3}} .$$

Hartree atomic units are used in the derivations, with

$$A=-\frac34\left(\frac3\pi\right)^{1/3},\qquad c=2(3\pi^2)^{1/3},\qquad \frac Ac=-\frac{3}{8\pi}.$$

The ratio follows from $(3/\pi)/(3\pi^2)=1/\pi^3$, whose cube root is $1/\pi$. Writing $g=|\nabla n|$, the powers of $n$ in front of the logarithm cancel:

$$e=\frac{AB}{c}\,g\,\ln\frac{g}{c\,n^{4/3}} .$$

The exchange potential is the functional derivative of the energy. Its first part is the derivative with respect to $n$ at fixed gradient. Since $g=\alpha n$,

$$\frac{\partial e}{\partial n}=-\frac43\frac{AB}{c}\frac gn=-\frac43\frac{AB}{c}\alpha .$$

The second part is $-\frac{d}{dz}\left(\partial e/\partial n'\right)$. As $n'=-g$, we have $\partial e/\partial n'=-\partial e/\partial g=-(AB/c)(\ln s+1)$. In this tail $s=(\alpha/c)\,n^{-1/3}$, so $\ln s$ rises with slope $\alpha/3$, and the second part is $+(AB/c)\,\alpha/3$. Together,

$$v_x=\frac{AB}{c}\,\alpha\left(-\frac43+\frac13\right)=\frac{3B\alpha}{8\pi}.$$

The density has dropped out: the potential is the same constant at every $z$, positive for $B>0$. The first part is constant because differentiating the logarithm with respect to $n$ leaves the ratio $g/n=\alpha$. The second part is constant because $\ln s$ is linear in distance; it has the opposite sign and is a quarter as large. At large $s$, AK13 contains this term with $B=B_1$, defined below. For a finite system the curvature of the density contours reduces the constant to one third, as shown below.

## The functional and the tail

For a spin-unpolarized density the AK13 exchange energy is $E_x=A\int n^{4/3}F(s)\,d^3r$ with

$$F(s)=1+B_1s\ln(1+s)+B_2s\ln[1+\ln(1+s)],$$

$$B_1=\frac35\,\frac{10}{81}+\frac{8\pi}{15}=1.74959,\qquad B_2=\frac{10}{81}-B_1=-1.62613 .$$

Let the density at large distance depend on one radial coordinate $r$ in $d$ dimensions. A finite system has $d=3$, a long wire $d=2$, and a wide slab $d=1$, where $r$ is the distance $z$. Define the local decay rate

$$q(r)=-\frac{d\ln n}{dr},\qquad q\to\alpha>0,\qquad q'\to0\quad(r\to\infty).$$

This admits $n=n_0r^{\beta}e^{-\alpha r}$, for which $q=\alpha-\beta/r$ and $q'=\beta/r^2$. It excludes directions in which the slowest-decaying orbital vanishes on a nodal plane, because the decay rate then depends on direction and the density is not radial.

## The potential in the tail

The functional derivative is

$$v_x=\frac{\partial e}{\partial n}-\nabla\cdot\frac{\partial e}{\partial\nabla n},\qquad e=A\,n^{4/3}F(s).$$

At fixed gradient $\partial s/\partial n=-\frac43 s/n$, hence

$$\frac{\partial e}{\partial n}=\frac43A\,n^{1/3}\left(F-sF'\right).$$

At fixed density $\partial s/\partial g=1/(c\,n^{4/3})$, and the gradient points inward, so

$$\frac{\partial e}{\partial\nabla n}=\frac AcF'\frac{\nabla n}{|\nabla n|}=-\frac AcF'\,\hat{\mathbf r}.$$

The two minus signs cancel in the divergence term:

$$-\nabla\cdot\frac{\partial e}{\partial\nabla n}=\frac Ac\,\frac{1}{r^{d-1}}\frac{d}{dr}\left(r^{d-1}F'\right)=\frac Ac\left[F''\frac{ds}{dr}+\frac{d-1}{r}F'\right].$$

Since $g=qn$, the reduced gradient is $s=q\,n^{-1/3}/c$. This gives two replacements,

$$n^{1/3}=\frac{q}{cs},\qquad \frac1s\frac{ds}{dr}=\frac{q'}{q}+\frac q3 ,$$

and the potential becomes

$$v_x=-\frac{3}{8\pi}\left\{\frac43q\left(\frac Fs-F'\right)+sF''\left(\frac q3+\frac{q'}{q}\right)+\frac{d-1}{r}F'\right\}.\tag{1}$$

Equation (1) holds for any enhancement factor, wherever the density is radial and decreasing.

For AK13, put $u=1+\ln(1+s)$, $t=s/(1+s)$ and $p=1/(1+s)$. The derivatives needed are $s\,d\ln(1+s)/ds=t$, $s\,dt/ds=tp$ and $s\,du/ds=t$. They give

$$F'=B_1(u-1+t)+B_2\left(\ln u+\frac tu\right),$$

$$\frac Fs-F'=\frac1s-B_1t-B_2\frac tu,$$

$$sF''=B_1(t+tp)+B_2\left(\frac{t+tp}{u}-\frac{t^2}{u^2}\right).$$

These forms suit a program. In the tail $s$ grows like $e^{\alpha r/3}$, and an expression containing $s^2$ overflows well before $s$ does. The quantities $t$, $p$ and $u$ remain bounded or grow slowly.

## The limit

As $r\to\infty$ the density vanishes and $s\to\infty$, so $t\to1$, $p\to0$ and $u\to\infty$. Therefore

$$\frac Fs-F'\to-B_1,\qquad sF''\to B_1 .$$

The $B_2$ terms in these two expressions vanish like $1/u$. The curvature term needs the growth of $F'$. From the definition of $s$,

$$\ln s=-\frac13\ln n+\ln\frac qc .$$

Because $-\ln n$ is the integral of $q$ plus a constant, and $q\to\alpha$, the ratio $-\ln n/r$ tends to $\alpha$. Hence $\ln s/r\to\alpha/3$. The $B_2$ part of $F'$ grows like $\ln\ln s$ and disappears after division by $r$, which leaves $F'/r\to B_1\alpha/3$. Inserting the three limits in (1),

$$v_x\to-\frac{3}{8\pi}B_1\alpha\left[-\frac43+\frac13+\frac{d-1}{3}\right],$$

$$\boxed{\,v_\infty=\frac{(4-d)\,B_1\alpha}{8\pi}\,}\tag{2}$$

For a finite system $v_\infty=B_1\alpha/(8\pi)=0.0696\,\alpha$, with $\alpha$ in inverse bohr and $v_\infty$ in hartree. The value is positive and proportional to the decay rate. A wire has twice this constant and a slab three times, at equal $\alpha$.

The dependence on $d$ comes from the contour curvature, which falls like $1/r$ while the factor $F'$ multiplying it rises like $r$. A large cluster shows both regimes. Let $n=n_0e^{-\alpha(r-R)}$ outside a sphere of radius $R$. Where $\alpha(r-R)\gg1$, the leading form is $F'\approx B_1\alpha(r-R)/3$, and (1) with $d=3$ gives

$$v_x\approx\frac{3B_1\alpha}{8\pi}\left[1-\frac23\,\frac{r-R}{r}\right].$$

At heights small compared with $R$ the potential is near the slab value. At distances large compared with $R$ it falls to the finite-system value.

For a spin-polarized system, exchange obeys $E_x[n_\uparrow,n_\downarrow]=\frac12E_x[2n_\uparrow]+\frac12E_x[2n_\downarrow]$. The potential of spin $\sigma$ is then the unpolarized potential evaluated at $2n_\sigma$. Doubling a density does not change its decay rate, so each spin channel has its own constant, given by (2) with $\alpha_\sigma$.

## Bounded and linear enhancement factors

Equation (1) separates the possibilities. In PBE exchange, $F$ tends to a constant $F_\infty$ and $F'$ falls as $s^{-3}$. The largest term left is $\frac43A\,n^{1/3}F_\infty$, which decays exponentially.

For linear growth, $F=1+Bs$, we have $F/s-F'=1/s$ and $F''=0$. The curvature term alone survives at large $r$:

$$v_x\to-\frac{3(d-1)B}{8\pi r},\qquad\text{so}\quad v_x\to-\frac{3B}{4\pi r}\quad\text{for }d=3 .$$

This vanishes, and it does not depend on $\alpha$. The further factor $\ln s$ in AK13 supplies one power of $r$, which converts the $1/r$ tail into a constant and adds the two terms already present in the planar case.

## How slowly the limit is reached

For a pure exponential, $q=\alpha$ and $q'=0$. Up to exponentially small terms,

$$\ln s=b+\frac{\alpha r}3,\qquad b=\ln\frac{\alpha}{c\,n_0^{1/3}},\qquad u=1+b+\frac{\alpha r}3 .$$

The brace in (1) is then

$$-\frac{4\alpha}3\left(B_1+\frac{B_2}u\right)+\frac\alpha3\left(B_1+\frac{B_2}u-\frac{B_2}{u^2}\right)+\frac{d-1}r\left[B_1\left(1+b+\frac{\alpha r}3\right)+B_2\ln u+\frac{B_2}u\right].$$

The terms without $1/u$ or $1/r$ reproduce (2). The first two groups also contain $-\alpha B_2/u$, and $\alpha/u=3/r+O(1/r^2)$. The terms $\alpha B_2/u^2$ and $B_2/(ur)$ are of order $1/r^2$. Thus

$$v_x=v_\infty-\frac{3}{8\pi r}\Big\{(d-1)\left[B_1(1+b)+B_2\ln u\right]-3B_2\Big\}+O(r^{-2}).\tag{3}$$

For this prescribed density, since $B_2<0$, the logarithm wins at large $r$ for $d=3$ and $d=2$, and the limit is approached from above as $\ln r/r$. For a slab the logarithm is absent, and the approach is from below:

$$v_x=v_\infty-\frac{9|B_2|}{8\pi z}+O(z^{-2}).$$

## Orbital energies and the decay rate

Far from a finite system the external and Hartree potentials together vanish, and so does a local correlation potential. The Kohn–Sham potential therefore tends to $v_\infty$. For $u_l=r\phi$, the radial equation at large $r$ is $u_l''=2(v_\infty-\varepsilon)u_l$. The decaying solution has rate $\sqrt{2(v_\infty-\varepsilon)}$, and the density decays twice as fast. With $D=v_\infty-\varepsilon$ the depth of the highest occupied level below the plateau,

$$\alpha=2\sqrt{2D},\qquad \varepsilon=v_\infty-D .\tag{4}$$

These relations assume that the density settles to a constant decay rate. A slow correction $\delta v$ to the plateau changes the orbital decay rate by about $\delta v/\sqrt{2D}$, and the changed density in turn changes $\delta v$. For a finite system with a deep level, such as the 9 eV example below, this feedback alters the correction but leaves the limit intact. For shallow levels, with $\alpha$ below $3B_1/(2\pi)=0.84$ bohr$^{-1}$ or $D$ below about 2.4 eV, the feedback can make the correction grow with distance, and the assumption $q\to\alpha$ is then not guaranteed.

If a calculation supplies $\varepsilon$ and not $D$, write $v_\infty=k\alpha$ with $k=(4-d)B_1/(8\pi)$. Then $\alpha^2/8=k\alpha-\varepsilon$, and

$$\alpha=4k\pm\sqrt{16k^2-8\varepsilon}.$$

For $\varepsilon<0$ the plus sign gives the one positive root. For $0<\varepsilon<2k^2$ both roots are positive, and the eigenvalue alone does not determine the decay rate. A positive eigenvalue may belong to a bound state, because binding is measured from $v_\infty$. For a finite system, however, these roots all have $\alpha<8k=0.56$ bohr$^{-1}$, which lies in the shallow range where a constant decay rate is not guaranteed. The slab example below lies outside that range.

## Example: an atom-like tail

Take two electrons in a pure exponential tail, with a level $D=9.0$ eV below the plateau. In hartree $D=0.3307$, so

$$\alpha=2\sqrt{2(0.3307)}=1.627\ \text{bohr}^{-1}=30.7\ \text{nm}^{-1}.$$

Normalizing the exponential over all space to two electrons gives $n_0=2\alpha^3/(8\pi)=0.3425$ bohr$^{-3}$. The plateau and the eigenvalue are

$$v_\infty=0.069614\times1.6266=0.1132\ \text{hartree}=3.08\ \text{eV},$$

$$\varepsilon=3.08-9.00=-5.92\ \text{eV}.$$

The table evaluates (1) for this density and for one with the same $n_0$ and $\alpha$ but a prefactor $r^\beta$, with $r$ in bohr. The power is the one produced by a potential $v_\infty-1/r$. It serves as a trial form, because the AK13 potential itself has no $-1/r$ tail. Inserting $u_l\sim r^\gamma e^{-\kappa r}$ with $\kappa=\alpha/2$ into the radial equation and matching the $1/r$ terms gives $-2\gamma\kappa=-2$. Hence $\gamma=1/\kappa$ and $\beta=2\gamma-2=4/\alpha-2=0.459$. The last column is the Coulomb tail $-e^2/(4\pi\varepsilon_0r)$, which exact exchange must have to cancel the self-repulsion of a distant electron.

| $r$ (nm) | pure (eV) | with $r^\beta$ (eV) | Coulomb (eV) |
|---:|---:|---:|---:|
| 0.5 | 3.07 | 2.97 | −2.88 |
| 1 | 3.56 | 3.64 | −1.44 |
| 2 | 3.51 | 3.59 | −0.72 |
| 5 | 3.35 | 3.41 | −0.29 |
| 20 | 3.19 | 3.21 | −0.07 |

For the pure exponential, a scan of (1) from 0.1 to 40 nm finds that the potential first crosses its limit at 0.50 nm and peaks at 3.56 eV near 1.1 nm. At 20 nm it is still 0.11 eV above the limit. Equation (3) accounts for this slow return. At 5 nm, or 94.5 bohr, $b=-0.979$ and $u=51.25$. The brace is $2(1.750)(0.021)-2(1.626)(3.937)+3(1.626)=-7.85$, so the excess is $3(7.85)/(8\pi\times94.5)=0.0099$ hartree, or 0.27 eV, as in the table.

Both densities in the table are prescribed. If the decay rate is instead allowed to follow the potential, the values at finite distance change. An estimate with a slowly varying decay rate, started from the pure exponential at 1 nm, gives about 3.85, 3.30 and 3.12 eV at 2, 5 and 20 nm. The excess falls faster than $1/r$ over this range and approaches a $1/r$ law, without the logarithm, only further out. The limit is the same.

The depth is in the rough regime of the first ionization energy of a free zinc atom. It is an input here, not an AK13 result for zinc. The real atom also has a filled $d$ shell. Giving its ten electrons a normalized exponential with a rough depth of 17 eV makes their density 4% of the outer-shell density at 0.5 nm, and this share falls with distance. The Perdew–Wang local correlation potential at the same point, for the pure tail, is −0.08 eV. Raising $D$ by 1 eV raises the plateau by 0.17 eV. These two energies are small beside the difference from the Coulomb tail, which is 5.0 eV at 1 nm for the pure exponential.

## Example: slab and wire

Now let $D=5.0$ eV, roughly the regime of silicon surfaces. Equation (4) gives $\alpha=1.212$ bohr$^{-1}=22.9$ nm$^{-1}$. With $\alpha$ held fixed, (2) gives:

| shape | $v_\infty$ (eV) | $\varepsilon=v_\infty-D$ (eV) |
|---|---:|---:|
| slab | 6.89 | +1.89 |
| wire | 4.59 | −0.41 |
| finite | 2.30 | −2.70 |

The slab state is bound by 5 eV although its eigenvalue lies 1.89 eV above the electrostatic zero.

For the distance dependence, take $n_0=200$ nm$^{-3}$, about the mean valence density of silicon. For the pure exponential, (1) gives 6.07, 6.48 and 6.72 eV at $z=1$, 2 and 5 nm. For this prescribed density the potential at 1 nm is thus 0.8 eV below its limit, and a value read in a thin vacuum region is not the plateau.

In a real slab, the occupied states near a band maximum have a range of in-plane wave vectors $\mathbf k$. For a maximum at $\mathbf k=0$ with isotropic hole mass $m$, the depth is $D+k^2/(2m)$ and the squared decay constant of the orbital is $2D+k^2(1+1/m)$. Integrating the resulting Gaussian factor over the two in-plane directions gives the density a prefactor $1/z$. A trial density $n_0e^{-\alpha z}/z$, with $z$ in bohr, raises the three values to 6.45, 6.65 and 6.79 eV. The limit is unchanged. These values also hold for prescribed densities. If the decay rate follows the potential, they become lower: a potential below its limit makes the orbitals decay more slowly, and a smaller decay rate in turn lowers the potential. The size of this effect near 1 nm depends on the density closer to the surface, so the values above should not be read as predictions for a silicon slab. The slab here is isolated. Between periodic images the density has a minimum where its gradient changes sign, and (1) does not apply across it.

## Consequences for an implementation

A constant added to the potential shifts all eigenvalues of one system equally, so it cancels from a gap taken as a difference of eigenvalues. It does not cancel between systems with different decay rates or shapes. To obtain the depth of a level, subtract its eigenvalue from the plateau of the full Kohn–Sham potential. The electrostatic vacuum level gives $-\varepsilon$, which differs from $D$ by $v_\infty$.

A density cutoff also matters. If a program sets $v_x=0$ where $n<n_c$, a pure exponential meets the cutoff at $r_c=\ln(n_0/n_c)/\alpha$. The potential then drops there from $v_x(r_c)$ to zero, a step of about 3.6 eV in the atom-like example if $r_c$ is near 1 nm. The plateau beyond $r_c$ is lost, and levels between zero and $v_\infty$ are no longer bound with respect to the truncated potential. Equation (1), written in $t$, $p$ and $u$, can supply the tail instead, provided the density there is radial and both its value and its decay rate are known.
